# Boron Diffusion in Silicon During a Ten-Second Anneal at 1000 °C

## The question

A silicon wafer containing boron is held at 1000 °C for ten seconds. The boron diffusivity follows the Arrhenius law

$$D(T)=D_0\,e^{-E_a/kT},\qquad D_0=0.76\ \text{cm}^2/\text{s},\qquad E_a=3.46\ \text{eV},$$

where $T$ is the absolute temperature and $k=8.617\times10^{-5}$ eV/K is the Boltzmann constant.

In parts (a) to (e), make the following assumptions. The temperature is constant during the anneal. The boron is dilute enough that it does not alter its own diffusivity. The point defects of the crystal are at their equilibrium concentrations. The boron lies far enough from the wafer surface for the surface to play no part. For boron spread evenly across the wafer, the concentration $C(x,t)$ varies only with depth. The motion is treated as continuous, which means that each atom makes many migration steps, all short compared with the distances of interest. Under these conditions the concentration obeys

$$\frac{\partial C}{\partial t}=D\,\frac{\partial^2 C}{\partial x^2}$$

with $D$ independent of position and time.

## Part (a): the diffusion length

**Question.** Show that $L=\sqrt{Dt}$ is near 3.9 nm for this anneal.

**Model answer.** The exponent contains the ratio of two energies, so the temperature must be measured from absolute zero:

$$T=1000+273.15=1273.15\ \text{K}.$$

The thermal energy is

$$kT=(8.617\times10^{-5}\ \text{eV/K})(1273.15\ \text{K})=0.1097\ \text{eV},$$

and the exponent is the pure number

$$\frac{E_a}{kT}=\frac{3.46}{0.1097}=31.54.$$

Here and below, intermediate values are rounded for display, while the full digits are carried forward.

To see the size of the exponential, convert it to a power of ten. Since $\ln 10=2.3026$,

$$e^{-31.537}=10^{-31.537/2.3026}=10^{-13.696}=2.01\times10^{-14}.$$

The diffusivity is therefore

$$D=0.76\times2.012\times10^{-14}=1.529\times10^{-14}\ \text{cm}^2/\text{s}.$$

One centimetre is $10^7$ nm, so one square centimetre is $10^{14}$ nm². The power of ten cancels, leaving

$$D=1.529\ \text{nm}^2/\text{s}.$$

Multiplying by the time and taking the root gives

$$Dt=1.529\times10=15.29\ \text{nm}^2,\qquad L=\sqrt{15.29\ \text{nm}^2}=3.91\ \text{nm}.$$

This is the required result; in centimetres it is $3.91\times10^{-7}$ cm.

The activation energy is more than thirty times the thermal energy, which is why a prefactor near 1 cm²/s leads to movement over only a few nanometres in ten seconds.

## Part (b): how a profile widens

**Question.** Without assuming any particular shape for the profile, find how its variance changes with time. Hence find the root-mean-square (rms) width, after the anneal, of a boron layer that was initially very thin.

**Model answer.** Let $N=\int C\,dx$ be the dose, the number of boron atoms per unit area. All integrals run over the whole line. The profile is assumed to fall off so fast that $C$, $xC$, $\partial C/\partial x$, $x\,\partial C/\partial x$ and $x^2\,\partial C/\partial x$ all vanish far away, and its variance is assumed to be finite.

First, the dose is conserved:

$$\frac{dN}{dt}=D\int\frac{\partial^2C}{\partial x^2}\,dx=D\left[\frac{\partial C}{\partial x}\right]_{-\infty}^{\infty}=0.$$

Second, the mean position does not move. One integration by parts gives

$$\frac{d}{dt}\int xC\,dx=D\int x\frac{\partial^2C}{\partial x^2}\,dx
=D\left[x\frac{\partial C}{\partial x}-C\right]_{-\infty}^{\infty}=0.$$

The origin can therefore be placed at the mean and left there. With that choice the variance is

$$\sigma^2=\frac1N\int x^2C\,dx.$$

Differentiate it, using the diffusion equation and the constancy of $N$:

$$\frac{d\sigma^2}{dt}=\frac{D}{N}\int x^2\frac{\partial^2C}{\partial x^2}\,dx.$$

The first integration by parts moves one derivative onto $x^2$ and brings a minus sign:

$$\int x^2\frac{\partial^2C}{\partial x^2}\,dx
=\left[x^2\frac{\partial C}{\partial x}\right]_{-\infty}^{\infty}-2\int x\frac{\partial C}{\partial x}\,dx.$$

The bracket vanishes. The second integration by parts gives

$$-2\int x\frac{\partial C}{\partial x}\,dx
=-2\big[xC\big]_{-\infty}^{\infty}+2\int C\,dx=2N.$$

The dose cancels, and

$$\frac{d\sigma^2}{dt}=2D,\qquad\text{so}\qquad \sigma^2(t)=\sigma^2(0)+2Dt.$$

For a layer that starts with negligible width, $\sigma(0)=0$ and

$$\sigma=\sqrt{2Dt}=\sqrt{2\times15.29\ \text{nm}^2}=5.53\ \text{nm}.$$

Every atom in this layer started at $x=0$, so 5.53 nm is also the rms displacement of a boron atom along the depth direction. It exceeds $L$ by the factor $\sqrt2$. The length $L$ thus sets the scale of the motion, but it is not itself the rms displacement.

## Part (c): the shape of the thin layer

**Question.** Show that

$$C(x,t)=\frac{N}{\sqrt{4\pi Dt}}\,\exp\!\left(-\frac{x^2}{4Dt}\right)$$

describes the spreading of an initially thin layer of dose $N$. At what distance from the centre has the concentration fallen to $1/e$ of its peak after the anneal?

**Model answer.** Three things must be checked: the differential equation, the dose and the starting condition.

For the time derivative, take the logarithm first:

$$\ln C=\text{constant}-\tfrac12\ln t-\frac{x^2}{4Dt}.$$

Differentiating with respect to $t$ and multiplying by $C$ gives

$$\frac{\partial C}{\partial t}=C\left(-\frac{1}{2t}+\frac{x^2}{4Dt^2}\right).$$

For the space derivatives,

$$\frac{\partial C}{\partial x}=-\frac{x}{2Dt}\,C,$$

and, by the product rule,

$$\frac{\partial^2C}{\partial x^2}=-\frac{1}{2Dt}\,C-\frac{x}{2Dt}\,\frac{\partial C}{\partial x}
=C\left(-\frac{1}{2Dt}+\frac{x^2}{4D^2t^2}\right).$$

Multiplying the last expression by $D$ reproduces $\partial C/\partial t$, so the diffusion equation is satisfied.

The dose follows from $\int e^{-x^2/a^2}dx=a\sqrt\pi$ with $a=2\sqrt{Dt}$. The integral of the exponential is $\sqrt{4\pi Dt}$, which cancels the denominator and leaves $N$ at every time $t>0$.

As $t\to0$ the width $a$ tends to zero while the dose stays at $N$. The profile therefore starts as an arbitrarily thin layer at $x=0$.

The Gaussian shape relies on many short migration steps per atom. If an atom makes only a few steps during the anneal, some atoms have not moved at all and the profile of a thin layer is not Gaussian. With $L$ of only a few nanometres, this condition is not guaranteed in a real wafer.

The concentration is $1/e$ of its peak where the exponent equals $-1$:

$$\frac{x^2}{4Dt}=1,\qquad x=2\sqrt{Dt}=2L=7.82\ \text{nm}.$$

At the smaller distance $x=L$ the exponent is $-1/4$, and the concentration is still $e^{-1/4}=0.78$ of the peak. The length $L$ does not mark an edge of the boron distribution.

Nor is it a junction depth. Suppose the silicon has a uniform background doping $C_B$ of the opposite type. The net doping changes sign where $C=C_B$. With $C_p$ for the peak concentration, this condition is

$$C_p\,e^{-x_j^2/4L^2}=C_B,\qquad x_j=2L\sqrt{\ln(C_p/C_B)}.$$

The junction position thus depends on the doping levels as well as on $L$.

## Part (d): an implanted profile

**Question.** Before the anneal, implanted boron has a Gaussian profile with standard deviation $\sigma_0=10$ nm, a round value chosen for this exercise. The implantation damage is taken to have been removed already, so that the equilibrium diffusivity applies. Find its standard deviation after the anneal, and the ratio of the final to the initial peak concentration. Discuss the limits in which diffusion is weak or dominant.

**Model answer.** Part (b) gives the final variance for any initial shape:

$$\sigma^2=\sigma_0^2+2Dt=100.0+30.6=130.6\ \text{nm}^2,\qquad \sigma=11.43\ \text{nm}.$$

The peak ratio requires the final shape as well. The solution in part (c) is a Gaussian of variance $2Dt$. The implanted profile is therefore identical to a thin layer that has already diffused for a time $t_0$ defined by $2Dt_0=\sigma_0^2$. This earlier diffusion need not have happened: the diffusion equation determines the later profile from the present one, whatever its origin. After a further time $t$ the profile is that of a thin layer of age $t_0+t$. It is still Gaussian, with variance

$$2D(t_0+t)=\sigma_0^2+2Dt,$$

in agreement with part (b).

A Gaussian of dose $N$ and standard deviation $\sigma$ has the peak concentration $N/(\sqrt{2\pi}\,\sigma)$. The dose is unchanged, so

$$\frac{C_{\text{peak, final}}}{C_{\text{peak, initial}}}=\frac{\sigma_0}{\sigma}=\frac{10}{11.43}=0.875.$$

The peak falls by 12.5 percent of its initial value. The lost boron is found further out. At the start of the anneal,

$$\frac{\partial C}{\partial t}=D\,\frac{\partial^2C}{\partial x^2}=\frac{D\,C}{\sigma_0^2}\left(\frac{x^2}{\sigma_0^2}-1\right),$$

which is negative for $|x|<\sigma_0$ and positive for $|x|>\sigma_0$. The centre is depleted and the flanks are filled.

Adding the widths in place of the variances would give $10+5.53=15.53$ nm, which is wrong. The displacement of an atom during the anneal is independent of its starting position, so the mean squares add.

When diffusion is weak, $2Dt\ll\sigma_0^2$, the square root can be expanded to first order:

$$\sigma=\sigma_0\sqrt{1+\frac{2Dt}{\sigma_0^2}}\approx\sigma_0+\frac{Dt}{\sigma_0}.$$

The broadening is then proportional to $t$, and it is small compared with $L$ because $Dt/\sigma_0=L\,(L/\sigma_0)$. In the present case $2Dt/\sigma_0^2=0.306$, which is only moderately small. The approximation gives a broadening of $15.29/10=1.53$ nm, while the full formula gives 1.43 nm. The estimate is too large by about 7 percent of the true broadening.

When diffusion dominates, $2Dt\gg\sigma_0^2$, the initial width is forgotten and $\sigma\to\sqrt{2Dt}$, the thin-layer result. The width then grows as $\sqrt t$.

A direct solution of the diffusion equation on a grid, which does not use the Gaussian formula, gives the same width and peak ratio; the values are in the numerical output.

## Part (e): sensitivity to temperature, time and activation energy

**Question.** By what percentage does $L$ change per kelvin near 1000 °C? Compare the linear estimate for a wafer that is 10 K too hot with the full Arrhenius result. What would $L$ be if 1000 were inserted as the temperature in kelvin? Comment on the number of digits that $L$ deserves.

**Model answer.** Taking the logarithm of $L=\sqrt{D_0t}\,e^{-E_a/2kT}$ separates the factors:

$$\ln L=\tfrac12\ln(D_0t)-\frac{E_a}{2kT}.$$

The factor 2 in the last term comes from the square root. The derivative of $-1/T$ is $+1/T^2$, so

$$\frac{d\ln L}{dT}=\frac{E_a}{2kT^2}=\frac{1}{2T}\,\frac{E_a}{kT}
=\frac{31.537}{2\times1273.15\ \text{K}}=0.0124\ \text{K}^{-1}.$$

The length grows by 1.24 percent per kelvin. For 10 K the linear estimate is 12.4 percent.

The full Arrhenius law gives $L=4.42$ nm at the higher temperature, an increase of 13.1 percent. To see where the difference comes from, write the ratio of the two lengths for a temperature rise $\Delta T$:

$$\frac{L(T+\Delta T)}{L(T)}=\exp\!\left[\frac{E_a}{2k}\left(\frac1T-\frac1{T+\Delta T}\right)\right]
=\exp\!\left[\frac{E_a\,\Delta T}{2kT^2}\,\frac{T}{T+\Delta T}\right].$$

The factor $T/(T+\Delta T)=0.992$ lowers the exponent slightly, from 0.124 to 0.123. The curvature of the exponential acts the other way and is larger: $e^{0.123}=1.131$, whereas $1+0.123=1.123$. The net effect is an increase above the linear estimate.

For equal small fractional changes, time has a weaker influence than temperature: the fractional change of $L$ is half that of $t$, but $E_a/2kT=15.8$ times that of $T$. To compare one kelvin with an error in time, note from $\ln L$ that a small change $\delta t$ alters $L$ by the fraction $\delta t/2t$. Setting this equal to the effect of one kelvin gives

$$\delta t=2t\times0.0124=2\times10\ \text{s}\times0.0124=0.25\ \text{s}.$$

In this anneal, an error of one kelvin matters as much as an error of a quarter of a second.

If 1000 is inserted as a temperature in kelvin, the result is $L=0.053$ nm, about seventy times too small. The temperature in the formula has changed by only about a fifth, but it stands in the denominator of a large exponent.

The activation energy also limits the accuracy. A change $\delta E_a$ alters $\ln L$ by $-\delta E_a/2kT$. For $\delta E_a=0.01$ eV, one unit in the last digit given, the size of the change is

$$\frac{0.01}{2\times0.1097}=0.046,$$

or about 4.6 percent of $L$, which is nearly 0.2 nm. The third digit of 3.91 nm is thus a matter of arithmetic with the stated parameters, not a claim about a real wafer. "Near 3.9 nm" is a suitable statement of the result.

## Part (f): when the result fails

**Question.** For each of the four assumptions listed at the start (constant temperature, dilute boron, equilibrium point defects, distant surface), explain what changes when it is not met.

**Model answer.**

*Constant temperature.* If the temperature varies, $D$ depends on time but not on position. The derivation in part (b) took $D$ outside an integral over $x$ only, so $d\sigma^2/dt=2D$ still holds at each instant. Integrating it gives

$$\sigma^2(t)=\sigma^2(0)+2\int_0^tD\big(T(t')\big)\,dt'.$$

The product $Dt$ is replaced by the time integral of $D$. Heating and cooling ramps add to this integral, mostly through the time spent near the highest temperature, because $D$ falls steeply on cooling.

*Dilute boron.* The given law is meant for silicon in which thermally generated carriers outnumber those supplied by the boron. At 1000 °C this requires a boron concentration below roughly $10^{19}$ cm⁻³. The change is gradual: as the concentration approaches this value and passes it, the holes supplied by the boron increasingly raise the boron diffusivity. Then $D$ depends on $C$, and hence on position, and the diffusion equation becomes

$$\frac{\partial C}{\partial t}=\frac{\partial}{\partial x}\left(D(C)\,\frac{\partial C}{\partial x}\right).$$

The diffusivity can no longer be taken outside the integrals of part (b), and a Gaussian does not in general remain Gaussian. A single value of $\sqrt{Dt}$ no longer characterises the profile.

*Equilibrium point defects.* Boron moves through silicon with the help of silicon interstitials, which are extra silicon atoms between the lattice sites. Implantation damage supplies an excess of them, and until this excess has disappeared, boron that is free to move, and not held in clusters, diffuses faster than the equilibrium law predicts. This is called transient enhanced diffusion. If the diffusivity were raised by a factor $f$ throughout the anneal, $L$ would be multiplied by $\sqrt f$. For a hypothetical $f=100$ it would be about 39 nm in place of 3.9 nm. The result of part (a) therefore describes a wafer whose damage has already been removed, and it should not be used to predict the first anneal after an implant.

*Distant surface.* The integrations by parts dropped all boundary terms. If the profile reaches the surface, those terms need not all vanish, and a condition at the surface is needed. A surface that lets no boron through conserves the dose but changes the shape of the profile; a surface through which boron escapes also reduces the dose. For the implant of part (d), the surface can be neglected when the peak lies several times 11.43 nm below it.

## Calculated quantities

```
prefactor D0 = 0.76 cm2/s
activation energy Ea = 3.46 eV
anneal time t = 10 s
anneal temperature = 1000 C
absolute temperature T = 1273.15 K
Boltzmann constant k = 8.617333e-05 eV/K
thermal energy kT = 0.10971 eV
exponent Ea/kT = 31.537 (no unit)
exp(-Ea/kT) = 2.012e-14 (no unit)
diffusivity D = 1.529e-14 cm2/s
diffusivity D = 1.529 nm2/s
product D t = 15.29 nm2
length sqrt(D t) = 3.91 nm
length sqrt(D t) = 3.91e-07 cm
sqrt(D t) by molar SI route = 3.91 nm
thin layer, rms width sqrt(2 D t) = 5.53 nm
thin layer, rms width on grid = 5.53 nm
distance 2 sqrt(D t) = 7.82 nm
grid concentration there / peak = 0.368 (no unit)
1/e = 0.368 (no unit)
implant, initial standard deviation = 10.0 nm
implant, initial variance = 100.0 nm2
added variance 2 D t = 30.6 nm2
implant, final standard deviation = 11.43 nm
implant, final deviation on grid = 11.43 nm
wrong sum of the two widths = 15.53 nm
final peak / initial peak = 0.875 (no unit)
same peak ratio on grid = 0.875 (no unit)
d(ln L)/dT = 1.24 percent per K
linear estimate for +10 K = 12.4 percent
full change for +10 K = 13.1 percent
sqrt(D t) at 10 K higher = 4.42 nm
sqrt(D t) if T were 1000 K = 0.053 nm
```
